# Inelastic cotunnelling through a blockaded metal nanocrystal and its cubic current law

A metal nanocrystal sits in a thin oxide between two metal electrodes. (In a nanocrystal memory a similar dot sits between a semiconductor channel and a gate.) Putting one more electron on it costs tens of meV, and so does taking one off. At zero temperature and a bias of 10 mV neither hop can be paid for, so the charge on the crystal is frozen. Does the current through it vanish as well?

It does not. One electron can enter while another leaves, so that the forbidden charge state appears only as a virtual intermediate. This notebook builds that current up from four levels.

## 1. What the two forbidden hops cost

Let L be the left electrode, R the right one, and $V>0$ the bias, with the Fermi level of L higher by $eV$. The junction capacitances are $C_1,C_2$, with $C=C_1+C_2$ and $E_c=e^2/2C$. The crystal holds $n$ excess electrons, and fixed charges nearby act as an offset of $q$ electrons. With electrode potentials $-V$ and $0$, the crystal potential is

$$\phi(n)=\frac{-e(n-q)-C_1V}{C}.$$

An electron on the crystal has potential energy $-e\phi$, and at the Fermi level of L it has $+eV$. Charging from $n=0$ to $n=1$ therefore costs

$$\int_0^1\!\left[\frac{e^2(n-q)}{C}+\frac{C_1}{C}eV-eV\right]dn=E_1-s\,eV,$$

$$E_1=E_c(1-2q),\qquad s=1-\frac{C_1}{C}.$$

Moving an electron from the crystal to R, at potential zero, costs

$$\int_0^1 e\phi(-m)\,dm=\int_0^1\!\left[\frac{e^2(m+q)}{C}-\frac{C_1}{C}eV\right]dm=E_2-(1-s)eV,$$

with $E_2=E_c(1+2q)$. The crystal is blockaded while both costs are positive.

*Limit.* The two costs add up to $2E_c-eV$, whatever $q$ and $s$ are. The offset charge and the capacitance ratio share out the cost but do not change its total.

## 2. Four levels and one amplitude

Take one filled state $k$ in L, an empty level $p$ and a filled level $q'$ on the crystal, and an empty state $r$ in R. Tunnelling is described by

$$H_T=t_1c_p^\dagger c_k+t_2c_r^\dagger c_{q'}+\text{h.c.}$$

Measure each excitation from the local Fermi level: $\varepsilon_1$ is the depth of $k$, $\varepsilon_2$ the height of $p$, $\varepsilon_3$ the depth of $q'$ and $\varepsilon_4$ the height of $r$. All are non-negative at zero temperature.

The final state has $k$ and $q'$ empty, $p$ and $r$ filled. Two orders of events lead there. If the electron enters first, the intermediate state lies above the initial one by

$$D_1=E_1-s\,eV+\varepsilon_1+\varepsilon_2 .$$

If the other electron leaves first, it lies higher by

$$D_2=E_2-(1-s)eV+\varepsilon_3+\varepsilon_4 .$$

Second-order perturbation theory sums $\langle f|H_T|m\rangle\langle m|H_T|i\rangle/(E_i-E_m)$ over both intermediate states $m$. The two terms contain the same operators in opposite order, $c_r^\dagger c_{q'}\,c_p^\dagger c_k$ and $c_p^\dagger c_k\,c_r^\dagger c_{q'}$. All four indices differ, so moving one pair through the other takes four sign changes, and the products are equal. The amplitudes add:

$$A=-t_1t_2\left(\frac1{D_1}+\frac1{D_2}\right).$$

*Test of the sign.* When initial and final states have equal energy and $t_1=t_2=t$, their second-order shifts are equal too, and the coupling splits them by $2|A|$. I diagonalized the four-level Hamiltonian with $E_c=1$, $q=0.1$, $s=0.6$, $eV=0.4$, $t=10^{-3}$ and $\varepsilon_{1\ldots4}=0.05,\,0.12,\,0.08,\,0.15$. Then $D_1=0.73$ and $D_2=1.27$, so the bracket is $2.16$; with a relative minus sign it would be $0.58$. The computed splitting agrees with the sum to within 0.1 percent.

## 3. Many levels: one junction first

The matrix elements can be expressed through the resistances of the two junctions. Let $D_L$, $D_R$ and $\rho$ be the densities of states per spin in L, R and the crystal, all taken as constant, as are the mean squares $|t_1|^2,|t_2|^2$. The crystal spectrum is treated as continuous, which requires its level spacing per spin, $\delta=1/\rho$, to be far below $eV$.

For the first junction alone, without charging energy and with bias $V$ across it, the golden rule gives

$$\Gamma=2\cdot\frac{2\pi}{\hbar}|t_1|^2D_L\rho\int_0^\infty\!\!\int_0^\infty\!\delta(eV-\varepsilon_1-\varepsilon_2)\,d\varepsilon_1d\varepsilon_2
=\frac{4\pi}{\hbar}|t_1|^2D_L\rho\,eV .$$

The leading 2 counts the spins, and the double integral equals $eV$. Setting $e\Gamma=V/R_1$, and doing the same for the second junction,

$$|t_1|^2D_L\rho=\frac{\hbar}{4\pi e^2R_1},\qquad |t_2|^2D_R\rho=\frac{\hbar}{4\pi e^2R_2}.$$

## 4. Many levels: both junctions

One transfer from L to R releases $eV$, and all of it must end in the four excitations. The entering and leaving electrons have independent spins, which gives a factor 4:

$$\Gamma=\frac{2\pi}{\hbar}\,4\,|t_1|^2D_L\rho\,|t_2|^2D_R\rho\int\! d^4\varepsilon\left(\frac1{D_1}+\frac1{D_2}\right)^{2}\delta\Big(eV-\sum_i\varepsilon_i\Big).$$

Inserting the resistances, the prefactor is

$$\frac{2\pi}{\hbar}\cdot4\cdot\frac{\hbar^2}{16\pi^2e^4R_1R_2}=\frac{\hbar}{2\pi e^4R_1R_2}.$$

The denominators depend on the energies through $x=\varepsilon_1+\varepsilon_2$ and $\varepsilon_3+\varepsilon_4=eV-x$. At fixed $x$ the first pair contributes a range of length $x$ and the second one of length $eV-x$. With $I=e\Gamma$,

$$I=\frac{\hbar}{2\pi e^3R_1R_2}\int_0^{eV}\!x(eV-x)\left(\frac1{D_1}+\frac1{D_2}\right)^{2}dx. \tag{1}$$

No other second-order process of this kind competes at zero temperature. A reverse transfer would have to find $eV$ as well as the excitation energies. Two hops through the same junction release nothing and so cannot create excitations.

*Limit of small bias.* For $eV\ll E_1,E_2$ the denominators become $E_1$ and $E_2$. Write $\Lambda=1/E_1+1/E_2$. Since

$$\int_0^{eV}x(eV-x)\,dx=\frac{(eV)^3}{2}-\frac{(eV)^3}{3}=\frac{(eV)^3}{6},$$

the current is

$$\boxed{\,I=\frac{\hbar}{12\pi R_1R_2}\left(\frac1{E_1}+\frac1{E_2}\right)^{2}V^3\,} \tag{2}$$

The cube counts final states. Four excitation energies share $eV$, energy conservation fixes one of them, and three remain, each with a range proportional to $V$. A single ohmic junction has two excitations, hence one free energy and a linear current.

*Test of the counting.* Replace each continuum by $M$ levels at $(j+\tfrac12)d$, with $eV=Md$. The integers $j$ must add up to $M-2$, which can happen in $M(M^2-1)/6$ ways, so the cube should appear with a relative error $1/M^2$. An explicit sum with $M=60$, $d=0.01$, $E_1=1$, $E_2=1.4$ and $s=0.6$ agrees with (1) to within 0.3 percent. With $E_1=500$ and $E_2=700$, doubling the bias from 30 to 60 levels gives an exponent of 3.0013. The counting formula predicts 3.0012, so nearly all of the excess over 3 comes from the discreteness of the levels.

*Limit of the offset charge.* Because $E_1E_2=E_c^2(1-4q^2)$,

$$\Lambda=\frac{E_1+E_2}{E_1E_2}=\frac{2}{E_c(1-4q^2)} .$$

The current at fixed small bias is smallest at $q=0$ and grows as $(1-4q^2)^{-2}$. As $q\to\tfrac12$ it diverges, because $E_1\to0$; the condition $eV\ll E_1$ has then failed, and single hops take over.

## 5. How small must the bias be?

Put $w=eV$ and $x=w/2+y$ in (1). The weight becomes $w^2/4-y^2$, and

$$D_1=E_1+u,\qquad D_2=E_2-u,\qquad u=y+(\tfrac12-s)w .$$

Let $f(u)=[1/(E_1+u)+1/(E_2-u)]^2$. Since $D_1+D_2=E_1+E_2$ does not depend on $u$, $f\propto(E_1+u)^{-2}(E_2-u)^{-2}$, and at $u=0$

$$\frac{f'}{f}=2\left(\frac1{E_2}-\frac1{E_1}\right).$$

The weighted mean of $y$ is zero, so the first relative correction to (2) is $(1-2s)\,w\,(1/E_2-1/E_1)$. It vanishes for equal capacitances, $s=\tfrac12$. In that case the second order decides. From $(\ln f)''=2/E_1^2+2/E_2^2$,

$$\frac{f''}{f}=(\ln f)''+\left(\frac{f'}{f}\right)^2=\frac6{E_1^2}+\frac6{E_2^2}-\frac8{E_1E_2}.$$

The weighted mean square of $y$ is

$$\langle y^2\rangle=\frac{w^5/48-w^5/80}{w^3/6}=\frac{w^2}{20},$$

and the relative correction, $\tfrac12\langle y^2\rangle f''/f$, is

$$\frac{(eV)^2}{20}\left(\frac3{E_1^2}+\frac3{E_2^2}-\frac4{E_1E_2}\right). \tag{3}$$

*Limit at the threshold.* When $s\,eV$ reaches $E_1$, $D_1=x$, and the integrand of (1) behaves as $eV/x$ near $x=0$. The integral diverges logarithmically: the intermediate state has become real, and second-order theory no longer applies.

## 6. The linear current underneath

So far the entering and leaving electrons used different crystal levels. If they use the same level, the crystal is left unexcited. This elastic process has fewer final states, but its power of $V$ is lower.

Take $eV\ll E_1,E_2$, so that the bias and the lead excitation energies can be dropped from the denominators. An empty level at height $\varepsilon$ then contributes $1/(E_1+\varepsilon)$ to the amplitude. A filled level at depth $\varepsilon$ contributes $1/(E_2+\varepsilon)$ with the opposite sign, because the two electrons are exchanged. I assume that the tunnel elements of different levels are random and independent, as for irregular wave functions. This requires $E_1,E_2$ to be small compared with $\hbar/\tau$, where $\tau$ is the time an electron needs to cross the crystal ($L/v$ in a clean one, longer with disorder). Otherwise the virtual state lives too briefly for the crossing, levels are correlated, and the elastic current falls below the result derived here. Cross terms then average to zero, and so this sign drops out:

$$\langle|A_{el}|^2\rangle=|t_1|^2|t_2|^2\rho\left[\int_0^\infty\!\frac{d\varepsilon}{(E_1+\varepsilon)^2}+\int_0^\infty\!\frac{d\varepsilon}{(E_2+\varepsilon)^2}\right]=|t_1|^2|t_2|^2\rho\,\Lambda .$$

An electron from any state in the window $eV$ can go through, with two spins:

$$I_{el}=e\cdot2\cdot\frac{2\pi}{\hbar}D_LD_R\,eV\,\langle|A_{el}|^2\rangle=\frac{\hbar\,\delta}{4\pi e^2R_1R_2}\,\Lambda\,V. \tag{4}$$

The last step uses the resistances of section 3 and leaves one factor $1/\rho=\delta$. Formula (4) is a mean over many crystals. In a single crystal the elastic current can differ appreciably from it when only a few independent channels cross each junction.

*Test.* I averaged over 8000 sets of Gaussian amplitudes, with 1000 levels on each side of the Fermi level, spacing 0.1, $E_1=1$ and $E_2=1.4$. The result is 0.974 times formula (4). This checks the sum and the prefactor; the independence of the levels is put in by hand and is not tested. The levels left out lower the sum by about 1 percent, and the sampling error is about 2 percent.

The ratio of (2) to (4) is $\Lambda(eV)^2/3\delta$. The currents are equal at

$$eV_\times=\sqrt{\frac{3\delta E_1E_2}{E_1+E_2}} . \tag{5}$$

For a finite crystal the cubic law therefore does not extend to $V=0$. It holds in a window, well above $V_\times$ and well below the threshold. As the crystal grows at fixed $E_1,E_2$, $\delta\to0$ and the lower edge of the window goes to zero.

## 7. A little temperature

For $kT\ll E_1,E_2$ the denominators can stay frozen, but the Fermi edges soften. The number of ways to move an electron across one junction while giving the electrons energy $x$ is

$$g(x)=\int f_F(\varepsilon)\,[1-f_F(\varepsilon+x)]\,d\varepsilon=\frac{x}{1-e^{-x/kT}},$$

where $f_F$ is the Fermi function. This follows from the identity $f_F(a)[1-f_F(b)]=[f_F(a)-f_F(b)]/(1-e^{-(b-a)/kT})$ and $\int[f_F(\varepsilon)-f_F(\varepsilon+x)]d\varepsilon=x$.

The forward rate is proportional to $F(w)=\int g(x)g(w-x)dx$, the backward rate to $F(-w)$. From $g(x)-g(-x)=x$, the function $g''$ is even; it has unit area, since $g'$ rises from 0 to 1. Hence $F''''(w)=\int g''(x)g''(w-x)dx$ is even, and $F(w)-F(-w)$ has zero fourth derivative: it is an odd cubic polynomial. Large $w$ fixes it. There $F(-w)\to0$, while $F(w)$ is $w^3/6$ smeared by two independent shifts $a,b$ with distribution $g''$:

$$\frac{\langle(w-a-b)^3\rangle}{6}=\frac{w^3}{6}+w\langle a^2\rangle .$$

For $a>0$, $g(a)=a+a/(e^{a/kT}-1)$. Integrating by parts twice, with vanishing boundary terms,

$$\langle a^2\rangle=2\int_0^\infty a^2g''da=4\int_0^\infty\frac{a\,da}{e^{a/kT}-1}=\frac{2\pi^2}{3}(kT)^2 .$$

So $(eV)^3$ is replaced by $eV[(eV)^2+(2\pi kT)^2]$, and (2) is multiplied by $1+(2\pi kT/eV)^2$. Direct quadrature at $kT=1$, $w=3$ confirms the polynomial to one part in $10^6$.

Temperature also revives single hops. A hop that costs $\Delta$ through a resistance $R$ has the rate $g(-\Delta)/(e^2R)=\Delta/[e^2R(e^{\Delta/kT}-1)]$. In the steady state, transitions between $n$ and $n+1$ balance, which fixes the charge populations; the current is the net flow through one junction.

## 8. A 5 nm rhodium crystal in SiO$_2$

Rhodium suits the problem because its high density of states brings the levels close together. I take roughly 50 states per eV, nm$^3$ and spin. The volume is $\tfrac43\pi(2.5\ \text{nm})^3=65.4$ nm$^3$, so $\delta=1/(50\times65.4)$ eV $=0.31$ meV.

The oxide is 0.8 nm thick on each side. In SiO$_2$, with relative permittivity 3.9, an isolated sphere of this size has 1.085 aF. Solving the electrostatics with image charges in both electrodes raises this by a factor 2.155 to $C=2.34$ aF, so $E_c=34.3$ meV. An offset $q=0.1$ gives $E_1=27.4$ meV, $E_2=41.1$ meV and $\Lambda=60.8$ eV$^{-1}$. By symmetry $s=\tfrac12$, and the blockade ends at 54.8 mV.

I set both junctions to $R=1$ GΩ and the bias to 10 mV. Equation (2) can be grouped as

$$I=\frac{1}{24\pi^2}\,\frac{h}{e^2R}\,\frac VR\,(\Lambda eV)^2
=\frac{2.58\times10^{-5}}{236.9}\times10^{-11}\,\text{A}\times(0.608)^2=4.0\times10^{-19}\ \text{A}.$$

That is 2.5 electrons per second. The derivation assumes that the crystal relaxes between events, here in about 0.4 s. An array of identical crystals at 10 nm pitch, $10^{12}$ per cm$^2$, would carry 0.40 µA/cm$^2$.

| $V$ (mV) | cubic law (A) | eq. (1) (A) | elastic, small-bias eq. (4) (A) | exponent of eq. (1) + eq. (4) |
|---|---|---|---|---|
| 5 | $5.04\times10^{-20}$ | $5.05\times10^{-20}$ | $3.04\times10^{-20}$ | 2.25 |
| 10 | $4.03\times10^{-19}$ | $4.08\times10^{-19}$ | $6.07\times10^{-20}$ | 2.76 |
| 20 | $3.22\times10^{-18}$ | $3.38\times10^{-18}$ | $1.21\times10^{-19}$ | 3.03 |

Formula (4) is only marginally applicable here. For Fermi velocities of roughly $0.3$ to $1\times10^6$ m/s, $\hbar v/L$ is about 40 to 130 meV, not far above $E_1$ and $E_2$. The elastic column, and the crossover and percentages that follow from it, are therefore upper estimates; the true mean elastic current may be lower by tens of percent up to a factor of about three, which would bring the exponents closer to those of eq. (1) alone. With the mean elastic current (4), the crossover (5) lies at 3.9 mV, so at 5 mV the elastic part is still 60 percent of the inelastic one. At 10 mV it is 15 percent, and the finite-bias excess is 1.1 percent, as (3) predicts. The total exponent of 3.03 at 20 mV is partly a cancellation: the inelastic current alone has 3.10, and the linear part pulls the sum down. An exponent near 3 at a single bias does not show that the current is purely cubic. All these currents are means over many crystals. Junctions this small pass only a few independent channels, and only a few dozen crystal levels lie within the bias, each with its own random coupling. Both the elastic and the inelastic current of an individual crystal can therefore differ from the tabulated means by tens of percent, and its crossover and exponents shift accordingly.

The other neglected effects are small at 10 mV:

- The bias spans 33 level spacings. For evenly spaced levels with equal mean couplings, the counting formula of section 4 then puts the error of a continuous spectrum near 0.1 percent.
- The ratio $h/e^2R=2.6\times10^{-5}$ sets the scale of higher orders in tunnelling, away from the threshold.
- With a rough barrier of 4 eV and mass $0.4\,m_e$, lowering the barrier by 10 meV changes a junction's conductance by 1.3 percent.
- In the same barrier model, direct tunnelling past the crystal carries $4\times10^{-43}$ A per cell; leakage through oxide defects is not included.
- The mean oxide field due to the bias is 0.06 MV/cm, against a breakdown field of roughly 10 MV/cm.

Temperature is the exception. At 4.2 K the thermal factor is 1.05, and single hops carry a negligible $2\times10^{-38}$ A. They overtake cotunnelling near 15.5 K. At 300 K, where $kT=25.9$ meV is close to $E_1$, they carry $3.2\times10^{-12}$ A, about eight million times the zero-temperature result.

**Beside a real memory.** A crystal of a few nanometres and a density near $10^{12}$ cm$^{-2}$ are in the usual range for metal-nanocrystal memories. The 0.8 nm oxides are not: storage needs a tunnel oxide of several nanometres and a thicker control oxide, so this example is a thin-oxide test structure. The barrier model gives 0.54 GΩ per junction, of the order of the chosen 1 GΩ; since $I\propto1/R^2$ for equal junctions, using it would raise the current 3.4 times. This value is an order of magnitude only: the model omits the wave-function matching at the metal-oxide interfaces, and including it for free-electron metals with $k_F=12$ nm$^{-1}$ lowers the resistance to about 0.16 GΩ. In the same model, transmission falls as $e^{-2\kappa d}$ with $\kappa\approx6.5$ nm$^{-1}$, so one more nanometre of oxide on one side cuts the current by a factor between $10^5$ and $10^6$ at fixed $E_1,E_2$. A working memory also breaks the assumption of low temperature: even with the thin junctions used here, single hops at 300 K exceed the zero-temperature cotunnelling current by the factor of eight million found above. A smaller crystal, with a larger $E_c$, would move the crossing near 15.5 K upward, but for the one used here cotunnelling matters only in the cold and with thin oxides. There it is a leakage path that leaves the number of stored electrons unchanged, so reading the charge before and after would not reveal it.

The values behind this section are listed in the numerical output below.

## Numbers as computed

```
test: exponent from explicit level sums = 3.0013
test: elastic random sum / formula = 0.974
crystal diameter = 5.0 nm, oxide each side = 0.8 nm
relative permittivity (rough) = 3.9
Rh density of states (rough) = 50 /(eV nm^3 spin)
junction resistance, each = 1.0 Gohm
offset charge = 0.1 e, bias = 10 mV, share s = 0.5
isolated-sphere capacitance = 1.085 aF
capacitance ratio with electrodes = 2.155
total capacitance = 2.338 aF
charging energy Ec = 34.26 meV
E1 = 27.41 meV, E2 = 41.11 meV
blockade threshold = 54.8 mV
1/E1 + 1/E2 = 60.81 1/eV
cubic-law current = 4.030e-19 A
electron transfer rate = 2.515 1/s
array pitch = 10 nm, density = 1.0e+12 1/cm^2
array current density = 0.403 uA/cm^2
V = 5 mV: cubic 5.037e-20 A, full 5.051e-20 A
  elastic 3.037e-20 A, full/cubic 1.0028
  exponent: inelastic 3.006, with elastic 2.252
V = 10 mV: cubic 4.030e-19 A, full 4.075e-19 A
  elastic 6.075e-20 A, full/cubic 1.0113
  exponent: inelastic 3.023, with elastic 2.760
V = 20 mV: cubic 3.224e-18 A, full 3.379e-18 A
  elastic 1.215e-19 A, full/cubic 1.0482
  exponent: inelastic 3.100, with elastic 3.027
second-order bias correction at 10 mV = 0.0111
level spacing per spin = 0.306 meV
eV / level spacing = 32.7
elastic-inelastic crossover bias = 3.88 mV
h/(e^2 R) = 2.58e-05
barrier (rough) = 4.0 eV, mass (rough) = 0.4 m_e
junction resistance from barrier model = 0.54 Gohm
conductance change for 10 meV = 1.30 percent
direct current past crystal, per cell = 4.3e-43 A
mean oxide field from bias = 0.062 MV/cm
4.2 K: thermal cotunnelling factor = 1.0517
4.2 K: single-hop current = 1.7e-38 A
300 K: kT = 25.85 meV, single-hop current = 3.249e-12 A
300 K single-hop / T=0 cubic current = 8.06e+06
temperature where single hops equal cotunnelling = 15.5 K
```
